# Mean ALD growth when precursor and co-reactant pulses misfire at random: verification in Python

```python
"""
Result under test: in atomic layer deposition with precursor pulses (A) and
co-reactant pulses (B) that work independently with probabilities a and b,
the long-run growth relative to the ideal process is
    G = a*b / (a + b - a*b),   which is 9/11 for a = b = 0.9.
A acts only on a 'ready' surface, deposits one layer and leaves it 'capped'.
B acts only on a 'capped' surface and makes it ready again.
A misfired pulse does nothing. Growth is counted at the A pulse.
The example is TiO2 from TiCl4 and water with rough typical parameters.
"""
from fractions import Fraction
from itertools import product
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp


def relative_growth(a, b):
    return a * b / (a + b - a * b)


def enumerate_growth(outcomes, cycles):
    """Mean growth in each cycle, summed over all pulse histories.
    outcomes: list of (probability, fraction converted by A, by B)."""
    growth = [0] * cycles
    for history in product(outcomes, repeat=cycles):
        weight = 1
        for probability, _, _ in history:
            weight = weight * probability
        ready = 1
        for k, (_, fraction_a, fraction_b) in enumerate(history):
            deposited = ready * fraction_a
            growth[k] += weight * deposited
            ready = ready - deposited
            ready = ready + (1 - ready) * fraction_b
    return growth


def independent_outcomes(a, b, good=1, bad=0):
    return [(a * b, good, good), (a * (1 - b), good, bad),
            ((1 - a) * b, bad, good), ((1 - a) * (1 - b), bad, bad)]


# --- exact enumeration against the recursion's closed form ---
q_exact = Fraction(9, 10)
for a, b in [(q_exact, q_exact), (Fraction(7, 10), Fraction(2, 5))]:
    found = enumerate_growth(independent_outcomes(a, b), 6)
    ready_limit = b / (a + b - a * b)
    for k, value in enumerate(found):
        decay = ((1 - a) * (1 - b)) ** k
        assert value == a * (ready_limit + (1 - ready_limit) * decay)
early_growth = enumerate_growth(independent_outcomes(q_exact, q_exact), 6)
G_exact = relative_growth(q_exact, q_exact)
assert G_exact == Fraction(9, 11)
assert abs(float(early_growth[-1] - G_exact)) < 1e-10

q = float(q_exact)
p = 1 - q
G = float(G_exact)

# --- gap between depositions: walk pulse by pulse after a deposition ---
ready, capped = 0.0, 1.0
gap_probability = []
for k in range(1, 60):
    ready, capped = ready + q * capped, p * capped      # B pulse
    gap_probability.append(q * ready)                   # next A pulse
    ready = p * ready
gaps = np.arange(1, 60)
gap_probability = np.array(gap_probability)
assert np.allclose(gap_probability, gaps * q**2 * p**(gaps - 1), atol=1e-14)
gap_mean = float(np.sum(gaps * gap_probability))
gap_variance = float(np.sum(gaps**2 * gap_probability)) - gap_mean**2
assert abs(gap_mean - (2 / q - 1)) < 1e-12
assert abs(gap_mean - 1 / G) < 1e-12

# --- full distribution of the number of layers ---
n_cycles = 500
max_cycles = 900
layers = np.arange(max_cycles + 1)
ready_dist = np.zeros(max_cycles + 1)
capped_dist = np.zeros(max_cycles + 1)
ready_dist[0] = 1.0
mean_layers, var_layers, below_target = [0.0], [0.0], [1.0]
for _ in range(max_cycles):
    deposited = q * ready_dist
    ready_dist = ready_dist - deposited
    capped_dist[1:] += deposited[:-1]
    ready_dist = ready_dist + q * capped_dist
    capped_dist = p * capped_dist
    total = ready_dist + capped_dist
    mean_now = float(total @ layers)
    mean_layers.append(mean_now)
    var_layers.append(float(total @ (layers - mean_now)**2))
    below_target.append(float(total[:n_cycles].sum()))
offset = q**2 * (1 - q) / (2 * q - q * q)**2
variance_rate = 2 * q * (1 - q) / (2 - q)**3
assert abs(mean_layers[n_cycles] - (n_cycles * G + offset)) < 1e-8
assert abs((var_layers[500] - var_layers[400]) / 100 - variance_rate) < 1e-8
assert abs(gap_variance / gap_mean**3 - variance_rate) < 1e-10
assert below_target[-1] < 1e-12
cycles_to_target = sum(below_target)
assert abs(cycles_to_target - (1 / q + (n_cycles - 1) * (2 / q - 1))) < 1e-6

# --- one long random history ---
rng = np.random.default_rng(12345)
long_run = 400000
works = (rng.random((long_run, 2)) < q).tolist()
is_ready = True
count_a = count_b = largest_difference = harmless = misfires_a = 0
for a_works, b_works in works:
    if not a_works:
        misfires_a += 1
        harmless += not is_ready
    if a_works and is_ready:
        count_a += 1
        is_ready = False
    largest_difference = max(largest_difference, count_a - count_b)
    if b_works and not is_ready:
        count_b += 1
        is_ready = True
    largest_difference = max(largest_difference, abs(count_a - count_b))
simulated_growth = count_a / long_run
simulation_error = math.sqrt(variance_rate / long_run)
assert abs(simulated_growth - G) < 5 * simulation_error
assert abs(simulated_growth - q * q) > 5 * simulation_error
assert largest_difference == 1
harmless_share = harmless / misfires_a
expected_harmless = 1 - G / q
share_error = math.sqrt(expected_harmless * (1 - expected_harmless) / misfires_a)
assert abs(harmless_share - expected_harmless) < 5 * share_error

# --- example: TiO2 from TiCl4 and water, rough typical values ---
growth_ideal_nm = 0.05
temperature = 423.0          # K
pressure_torr = 0.1          # TiCl4 partial pressure
pulse_s = 0.1
reaction_probability = 1e-3  # per impact on an unreacted surface
density_g_cm3 = 3.8
purge_s, residence_s, gap_height_mm = 5.0, 0.5, 5.0
leak_share = 0.01            # share of the dose passed by a misfire
dead_cycles = 10             # nucleation delay
burst_cycles = 10.0          # mean length of a persistent valve fault

mass = (47.867 + 4 * 35.453) * const.atomic_mass
molar_tio2 = 47.867 + 2 * 15.999
ti_per_nm3 = density_g_cm3 / molar_tio2 * const.N_A * 1e-21
ti_per_nm2 = ti_per_nm3 * growth_ideal_nm
pressure = pressure_torr * const.torr
kT = const.k * temperature
flux = pressure / math.sqrt(2 * math.pi * mass * kT)
# flux from the Maxwell velocity distribution, velocity in units sqrt(kT/m)
half_mean = quad(lambda u: u * math.exp(-u * u / 2) / math.sqrt(2 * math.pi),
                 0, 12)[0]
assert abs(pressure / kT * math.sqrt(kT / mass) * half_mean / flux - 1) < 1e-8
flux_nm2 = flux * 1e-18
dose = reaction_probability * flux_nm2 * pulse_s / ti_per_nm2
unreacted = math.exp(-dose)
leak_reacted = 1 - math.exp(-leak_share * dose)
purge_left = math.exp(-purge_s / residence_s)


def integrate_decay(rate, duration):
    solution = solve_ivp(lambda t, y: -rate * y, (0, duration), [1.0],
                         rtol=1e-9, atol=1e-13)
    return solution.y[0, -1]


site_rate = reaction_probability * flux_nm2 / ti_per_nm2
assert abs(integrate_decay(site_rate, pulse_s) / unreacted - 1) < 1e-4
assert abs(1 - integrate_decay(site_rate, leak_share * pulse_s)
           - leak_reacted) < 1e-7
assert abs(integrate_decay(1 / residence_s, purge_s) / purge_left - 1) < 1e-4

# incomplete saturation and leaking misfires: mean converted fractions
mean_saturation = q * (1 - unreacted)
G_saturation = relative_growth(mean_saturation, mean_saturation)
mean_leak = q + p * leak_reacted
G_leak = relative_growth(mean_leak, mean_leak)
check = enumerate_growth(independent_outcomes(q, q, 1 - unreacted, 0), 6)[-1]
assert abs(check - G_saturation) < 1e-9
check = enumerate_growth(independent_outcomes(q, q, 1, leak_reacted), 6)[-1]
assert abs(check - G_leak) < 1e-9

# both pulses of a cycle fail together
G_shared = enumerate_growth([(q, 1, 1), (p, 0, 0)], 6)[-1]
assert abs(G_shared - q) < 1e-12


def burst_growth(mean_burst):
    """Growth when each valve has persistent faults, off 10% of the time."""
    repair = 1 / mean_burst
    fail = repair * p / q
    valve = np.array([[1 - repair, repair], [fail, 1 - fail]])  # 0 off, 1 on
    states = list(product((0, 1), repeat=3))    # valve A, valve B, ready
    transfer = np.zeros((8, 8))
    reward = np.zeros(8)
    for i, (old_a, old_b, surface) in enumerate(states):
        for new_a, new_b in product((0, 1), repeat=2):
            chance = valve[old_a, new_a] * valve[old_b, new_b]
            after = surface
            if new_a and after:
                reward[i] += chance
                after = 0
            if new_b:
                after = 1
            transfer[i, states.index((new_a, new_b, after))] += chance
    equations = np.vstack([transfer.T - np.eye(8), np.ones(8)])
    stationary = np.linalg.lstsq(equations, np.r_[np.zeros(8), 1.0],
                                 rcond=None)[0]
    return float(stationary @ reward)


assert abs(burst_growth(1 / q) - G) < 1e-10
assert abs(burst_growth(1e4) - q * q) < 1e-4
G_burst = burst_growth(burst_cycles)
assert q * q < G_burst < G

gas_per_nm2 = pressure / kT * gap_height_mm * 1e-3 * 1e-18
purge_excess = gas_per_nm2 * purge_left / ti_per_nm2


def change(value):
    return 100 * (value / G - 1)


thickness_ideal = n_cycles * growth_ideal_nm
thickness_mean = mean_layers[n_cycles] * growth_ideal_nm
thickness_sd = math.sqrt(var_layers[n_cycles]) * growth_ideal_nm

print(f"Pulse success probability: {q:.1f}")
print(f"Ready probability before A, long run: {G_exact / q_exact}")
print(f"Relative growth, long run: {G_exact} = {G:.5f}")
print(f"Both pulses work in one cycle: {q*q:.4f}")
for k in range(3):
    print(f"Relative growth in cycle {k+1}: {float(early_growth[k]):.6f}")
print(f"Mean gap between depositions: {gap_mean:.5f} cycles")
print(f"Variance of the gap: {gap_variance:.5f} cycles^2")
print(f"Random run, length: {long_run} cycles")
print(f"Random run, relative growth: {simulated_growth:.5f}")
print(f"Random run, expected standard error: {simulation_error:.5f}")
print(f"Share of A misfires that are harmless, run: {harmless_share:.4f}")
print(f"Share of A misfires that are harmless, theory: {expected_harmless:.4f}")
print(f"Start-up offset: {offset:.5f} layers")
print(f"Variance growth: {variance_rate:.5f} layers^2 per cycle")
print(f"Ideal growth per cycle: {growth_ideal_nm:.3f} nm")
print(f"Mean growth per cycle, long run: {G*growth_ideal_nm:.5f} nm")
print(f"Number of cycles: {n_cycles}")
print(f"Ideal thickness: {thickness_ideal:.2f} nm")
print(f"Mean number of layers: {mean_layers[n_cycles]:.3f}")
print(f"Mean thickness: {thickness_mean:.3f} nm")
print(f"Standard deviation of thickness: {thickness_sd:.3f} nm")
print(f"Mean cycles to reach ideal thickness: {cycles_to_target:.2f}")
print(f"Temperature: {temperature:.0f} K")
print(f"TiCl4 partial pressure: {pressure_torr:.2f} Torr")
print(f"Pulse time: {pulse_s:.2f} s")
print(f"Reaction probability per impact: {reaction_probability:.1e}")
print(f"Film density: {density_g_cm3:.1f} g/cm3")
print(f"Ti atoms added per ideal cycle: {ti_per_nm2:.3f} per nm2")
print(f"TiCl4 flux: {flux_nm2:.3e} per nm2 per s")
print(f"Dose exponent of a full pulse: {dose:.3f}")
print(f"Sites left unreacted by a full pulse: {unreacted:.2e}")
print(f"Growth change, incomplete saturation: {change(G_saturation):.3f} %")
print(f"Dose share leaked by a misfire: {100*leak_share:.1f} %")
print(f"Sites converted by that leak: {100*leak_reacted:.2f} %")
print(f"Relative growth with leaking misfires: {G_leak:.4f}")
print(f"Growth change, leaking misfires: {change(G_leak):.2f} %")
print(f"Relative growth, both pulses fail together: {G_shared:.4f}")
print(f"Growth change, both fail together: {change(G_shared):.2f} %")
print(f"Mean fault length in burst case: {burst_cycles:.0f} cycles")
print(f"Relative growth, burst case: {G_burst:.5f}")
print(f"Growth change, burst case: {change(G_burst):.2f} %")
print(f"Nucleation delay: {dead_cycles} cycles")
print(f"Thickness change, delay: {-100*dead_cycles/n_cycles:.1f} %")
print(f"Purge time: {purge_s:.1f} s")
print(f"Gas residence time: {residence_s:.1f} s")
print(f"Gas height above surface: {gap_height_mm:.1f} mm")
print(f"Gas fraction left after purge: {purge_left:.2e}")
print(f"Leftover precursor / ideal layer: {100*purge_excess:.3f} %")
print("PASS")
```

Running it gives:

```
Pulse success probability: 0.9
Ready probability before A, long run: 10/11
Relative growth, long run: 9/11 = 0.81818
Both pulses work in one cycle: 0.8100
Relative growth in cycle 1: 0.900000
Relative growth in cycle 2: 0.819000
Relative growth in cycle 3: 0.818190
Mean gap between depositions: 1.22222 cycles
Variance of the gap: 0.24691 cycles^2
Random run, length: 400000 cycles
Random run, relative growth: 0.81840
Random run, expected standard error: 0.00058
Share of A misfires that are harmless, run: 0.0913
Share of A misfires that are harmless, theory: 0.0909
Start-up offset: 0.08264 layers
Variance growth: 0.13524 layers^2 per cycle
Ideal growth per cycle: 0.050 nm
Mean growth per cycle, long run: 0.04091 nm
Number of cycles: 500
Ideal thickness: 25.00 nm
Mean number of layers: 409.174
Mean thickness: 20.459 nm
Standard deviation of thickness: 0.411 nm
Mean cycles to reach ideal thickness: 611.00
Temperature: 423 K
TiCl4 partial pressure: 0.10 Torr
Pulse time: 0.10 s
Reaction probability per impact: 1.0e-03
Film density: 3.8 g/cm3
Ti atoms added per ideal cycle: 1.433 per nm2
TiCl4 flux: 1.240e+05 per nm2 per s
Dose exponent of a full pulse: 8.656
Sites left unreacted by a full pulse: 1.74e-04
Growth change, incomplete saturation: -0.032 %
Dose share leaked by a misfire: 1.0 %
Sites converted by that leak: 8.29 %
Relative growth with leaking misfires: 0.8320
Growth change, leaking misfires: 1.69 %
Relative growth, both pulses fail together: 0.9000
Growth change, both fail together: 10.00 %
Mean fault length in burst case: 10 cycles
Relative growth, burst case: 0.81053
Growth change, burst case: -0.94 %
Nucleation delay: 10 cycles
Thickness change, delay: -2.0 %
Purge time: 5.0 s
Gas residence time: 0.5 s
Gas height above surface: 5.0 mm
Gas fraction left after purge: 4.54e-05
Leftover precursor / ideal layer: 0.036 %
PASS
```
